# Charge noise of a floating gate in a plasma: variance kTe/C: a numerical check

```python
# Result under test: a floating conductor of capacitance C, charged by a constant
# Poisson stream of single ions and by retarded Maxwellian electrons, has the
# stationary voltage variance k*Te/C and relaxation time C*k*Te/(e*I).
# Symbols: Te electron temperature (in volts where it multiplies a charge),
# I ion current, epsilon = e^2/(C k Te), m = charge number minus its floating
# value, x = epsilon*m = e(V - Vf)/(k Te).  Rates are in units of the ion rate.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigvalsh_tridiagonal, expm
from scipy.optimize import brentq
from scipy.special import j0

e, kB, eps0, h = const.e, const.k, const.epsilon_0, const.h

# ---------- inputs: round values typical of low-pressure processing ----------
Te = 3.0                  # eV
J_mA = 1.0                # mA/cm^2
side_nm, oxide_nm = 100.0, 5.0
eps_r = 3.9
wafer_T = 350.0           # K
ion_mass = 39.95 * const.atomic_mass
emission_yield = 0.1      # rough electrons per ion
barrier_eV, mass_ratio = 3.1, 0.42   # rough SiO2 tunnelling parameters
breakdown_MVcm = 10.0     # rough

area = (side_nm * 1e-9) ** 2
C = eps_r * eps0 * area / (oxide_nm * 1e-9)
I = J_mA * 10.0 * area
epsilon = e / (C * Te)
sigma_V = np.sqrt(e * Te / C)
tau = C * Te / I

# ---------- retarded Maxwellian flux and floating potential ----------
def retarded_flux(phi):
    """One-sided flux over barrier phi*k*Te, in units n*sqrt(k*Te/m_e)."""
    return quad(lambda v: v * np.exp(-v * v / 2) / np.sqrt(2 * np.pi),
                np.sqrt(2 * phi), np.inf, epsabs=1e-14)[0]

for phi in (1.0, 4.0):
    assert abs(retarded_flux(phi) / retarded_flux(0.0) / np.exp(-phi) - 1) < 1e-7
bohm_flux = np.sqrt(const.m_e / ion_mass)
phi_float = brentq(lambda p: retarded_flux(p) - bohm_flux, 0.1, 10.0)
phi_formula = 0.5 * np.log(ion_mass / (2 * np.pi * const.m_e))
assert abs(phi_float - phi_formula) < 1e-6
V_float = -Te * phi_float
bohm_speed = np.sqrt(e * Te / ion_mass)
edge_density = J_mA * 10.0 / (e * bohm_speed)
debye = np.sqrt(eps0 * Te / (e * edge_density))

# ---------- master equation of the charge number ----------
def generator(ion_rate, electron_rate, double_probability=0.0):
    """W[j, i] is the rate from state i to state j; each column sums to zero."""
    n = len(electron_rate)
    W = np.zeros((n, n))
    i = np.arange(n)
    W[i[1:], i[:-1]] = (1 - double_probability) * ion_rate[:-1]
    W[i[2:], i[:-2]] = double_probability * ion_rate[:-2]
    W[i[:-1], i[1:]] = electron_rate[1:]
    W[i, i] = -W.sum(axis=0)
    return W

def moments(p, m):
    mean = p @ m
    return mean, p @ (m - mean) ** 2

def stationary(W, m):
    A = W.copy()
    rhs = np.zeros(len(m))
    row = len(m) // 2
    A[row] = 1.0
    rhs[row] = 1.0
    return moments(np.linalg.solve(A, rhs), m)

N_float = C * V_float / e
half_width = int(8 / np.sqrt(epsilon))
m = np.arange(-half_width, half_width + 1) + (round(N_float) - N_float)
x = epsilon * m
ones = np.ones_like(m)
W = generator(ones, np.exp(x))
mean_m, var_m = stationary(W, m)
assert abs(var_m * epsilon - 1) < 1e-6
assert abs(mean_m + 0.5) < 1e-5

# tripled ion current at fixed electron saturation current: same variance
m3 = m + round(np.log(3) / epsilon)
mean3, var3 = stationary(generator(3 * ones, np.exp(epsilon * m3)), m3)
assert abs(var3 * epsilon - 1) < 1e-6
shift3 = (mean3 - mean_m) * e / C
assert abs(shift3 - Te * np.log(3)) < 1e-4

# slowest decay rate of the full chain
off_diagonal = np.sqrt(np.diag(W, 1) * np.diag(W, -1))
gap = -eigvalsh_tridiagonal(np.diag(W), off_diagonal)[-2]
assert abs(gap / (1 - np.exp(-epsilon)) - 1) < 1e-6
assert abs(gap / epsilon - 1) < epsilon      # linear rate, error of order epsilon
tau_chain = e / (I * gap)

# growth of the variance from a sharp charge, at half a relaxation time
start = np.argmin(abs(m))
p_half = expm(W * 0.5 / epsilon)[:, start]
growth = moments(p_half, m)[1] * epsilon
growth_formula = 1 - np.exp(-1.0)
assert abs(growth / growth_formula - 1) < 5 * epsilon   # nonlinear terms ~ epsilon

# strong charging energy: the law must fail (electron saturation is ignored here)
m_small = np.arange(-3.0, 3.0)
eps_large = 10.0
var_large = stationary(generator(np.ones(6), np.exp(eps_large * m_small)), m_small)[1]
assert abs(var_large - 0.25) < 1e-3 and var_large > 2 / eps_large

# two electron groups: only the logarithmic slope at Vf matters
two_group = 0.7 * np.exp(x) + 0.3 * np.exp(x / 2)
var_two = stationary(generator(ones, two_group), m)[1] * epsilon
assert abs(var_two * 0.85 - 1) < 5 * epsilon

# ---------- electron emission and voltage-dependent ion current ----------
# s = k*Te/E is the ion-current slope of a sphere; a flush gate has about half of it
ion_energy = -V_float + Te / 2
s = Te / ion_energy
F = (1 + 3 * emission_yield) / (1 + emission_yield)
emission_factor = (1 + F) / 2
focus_factor = 1 / (1 + s)
electron_balanced = (1 + emission_yield) * np.exp(x)
for ion_law, y, expected in ((ones, emission_yield, emission_factor),
                             (1 - s * x, 0.0, focus_factor),
                             (1 - s * x, emission_yield, emission_factor * focus_factor)):
    electrons = electron_balanced if y else np.exp(x)
    found = stationary(generator(ion_law, electrons, y), m)[1] * epsilon
    assert abs(found / expected - 1) < 5 * epsilon

# missing orbits: attracted electrons follow 1 + x instead of exp(x)
orbit_law = np.where(x < 0, np.exp(x), 1 + np.maximum(x, 0))
orbit_factor = stationary(generator(ones, orbit_law), m)[1] * epsilon
assert abs(orbit_factor - 1) < np.sqrt(epsilon)

# ---------- fringing: thin plate on an oxide layer over a conductor ----------
K = (eps_r - 1) / (eps_r + 1)
orders = np.arange(1, 61)
rho = 7.0
spectral = quad(lambda k: j0(k * rho) * ((1 + eps_r) / (1 + eps_r / np.tanh(k * oxide_nm)) - 1),
                0, 20 / oxide_nm, limit=300)[0]
images = -(1 + K) * np.sum((-K) ** (orders - 1) / np.hypot(rho, 2 * orders * oxide_nm))
assert abs(spectral / images - 1) < 1e-6

def corner(a, b, z):
    """Antiderivative in a and b of 1/sqrt(a^2 + b^2 + z^2)."""
    r = np.sqrt(a * a + b * b + z * z)
    return (a * np.arcsinh(b / np.hypot(a, z)) + b * np.arcsinh(a / np.hypot(b, z))
            - z * np.arctan(a * b / (z * r)))

def plate_capacitance(n):
    w = side_nm / n
    d = np.arange(n) * w
    lo, hi = d - w / 2, d + w / 2
    def panel(z):
        return (corner(hi[:, None], hi, z) - corner(lo[:, None], hi, z)
                - corner(hi[:, None], lo, z) + corner(lo[:, None], lo, z))
    table = panel(1e-9)
    for q in orders:
        table = table - (1 + K) * (-K) ** (q - 1) * panel(2 * q * oxide_nm)
    ix, iy = np.divmod(np.arange(n * n), n)
    P = table[abs(ix[:, None] - ix), abs(iy[:, None] - iy)] / w ** 2
    charge = np.linalg.solve(P, np.ones(n * n)).sum()
    return 2 * np.pi * eps0 * (1 + eps_r) * charge * 1e-9

C_coarse, C_full = plate_capacitance(24), plate_capacitance(48)
assert abs(C_coarse / C_full - 1) < 0.02     # panel-size error at the plate edge
assert C_full > C
combined = emission_factor * focus_factor * C / C_full

# ---------- direct tunnelling at low voltage, metal-like electrodes ----------
kappa = np.sqrt(2 * mass_ratio * const.m_e * barrier_eV * e) / const.hbar

def tunnel_conductance(d):
    """Conductance per area, S/m^2, with transmission exp(-2 d sqrt(kappa^2+k^2))."""
    return e * e / h / np.pi * np.exp(-2 * kappa * d) * (kappa / (2 * d) + 1 / (4 * d * d))

d_ox = oxide_nm * 1e-9
kap_nm = kappa * 1e-9
mode_sum = quad(lambda k: k / np.pi * np.exp(-2 * oxide_nm * (np.hypot(kap_nm, k) - kap_nm)),
                0, 15, limit=200)[0]
direct = e * e / h * mode_sum * 1e18 * np.exp(-2 * kappa * d_ox)
assert abs(direct / tunnel_conductance(d_ox) - 1) < 1e-6
plasma_conductance = J_mA * 10.0 / Te
leak_ratio = tunnel_conductance(d_ox) / plasma_conductance
d_equal = brentq(lambda d: np.log(tunnel_conductance(d) / plasma_conductance), 1e-9, 5e-9)

# ---------- output ----------
field = sigma_V / d_ox * 1e-8
print(f"Electron temperature: {Te:.1f} eV")
print(f"Ion current density: {J_mA:.1f} mA/cm2")
print(f"Gate side: {side_nm:.0f} nm; oxide: {oxide_nm:.0f} nm")
print(f"Oxide relative permittivity: {eps_r:.1f}")
print(f"Wafer temperature: {wafer_T:.0f} K")
print(f"Bohm speed: {bohm_speed * 100:.3e} cm/s")
print(f"Sheath-edge density: {edge_density * 1e-6:.2e} cm^-3")
print(f"Debye length at sheath edge: {debye * 1e6:.0f} um")
print(f"Floating potential from sheath edge: {V_float:.2f} V")
print(f"Parallel-plate capacitance C: {C * 1e18:.2f} aF")
print(f"Ion current to gate: {I * 1e15:.1f} fA")
print(f"Ion arrival rate: {I / e:.3e} 1/s")
print(f"Voltage step e/C: {e / C * 1e3:.3f} mV")
print(f"epsilon = e^2/(C k Te): {epsilon:.3e}")
print(f"Variance k Te/C: {sigma_V ** 2 * 1e6:.0f} mV^2")
print(f"RMS voltage, formula: {sigma_V * 1e3:.2f} mV")
print(f"RMS voltage, master equation: {np.sqrt(var_m) * e / C * 1e3:.2f} mV")
print(f"RMS charge number: {np.sqrt(var_m):.2f}")
print(f"Mean charge-number offset: {mean_m:.4f}")
print(f"RMS oxide field: {field:.3f} MV/cm")
print(f"Relaxation time, linear: {tau * 1e3:.4f} ms")
print(f"Relaxation time, master equation: {tau_chain * 1e3:.4f} ms")
print(f"Plasma resistance k Te/(e I): {Te / I:.2e} ohm")
print(f"RMS voltage if set by wafer temperature: {np.sqrt(kB * wafer_T / C) * 1e3:.2f} mV")
print(f"Variance ratio at tripled ion current: {var3 / var_m:.6f}")
print(f"Floating-potential shift at tripled ion current: {shift3:.3f} V")
print(f"Variance/(k Te/C) at t = tau/2, master equation: {growth:.4f}")
print(f"Variance/(k Te/C) at t = tau/2, formula: {growth_formula:.4f}")
print(f"Number variance without electron saturation at epsilon = {eps_large:.0f}: {var_large:.4f}")
print(f"Linear law there, 1/epsilon: {1 / eps_large:.4f}")
print(f"Capacitance where epsilon = 1: {e / Te * 1e18:.4f} aF")
print(f"Two-group electrons, variance/(k Te/C): {var_two:.4f}")
print(f"Capacitance with fringing, uniform panels: {C_full * 1e18:.1f} aF")
print(f"Fringing, uniform panels, variance change: {100 * (C / C_full - 1):.1f} %")
print(f"Ion energy at the gate: {ion_energy:.2f} eV")
print(f"Ion-current slope s of a sphere: {s:.3f}")
print(f"Ion focusing of a sphere (about twice that of a flush gate), variance change: {100 * (focus_factor - 1):.1f} %")
print(f"Electron yield per ion (rough): {emission_yield:.1f}")
print(f"Electron emission, variance change: {100 * (emission_factor - 1):.1f} %")
print(f"Missing orbits, variance change: {100 * (orbit_factor - 1):.2f} %")
print(f"RMS voltage with fringing, focusing of a sphere, emission: {sigma_V * np.sqrt(combined) * 1e3:.1f} mV")
print(f"Tunnel barrier (rough): {barrier_eV:.1f} eV; mass ratio (rough): {mass_ratio:.2f}")
print(f"Tunnel/plasma conductance at {oxide_nm:.0f} nm: {leak_ratio:.1e}")
print(f"Oxide thickness for equal conductances: {d_equal * 1e9:.2f} nm")
print(f"Breakdown field (rough): {breakdown_MVcm:.0f} MV/cm")
print(f"Breakdown field / RMS field: {breakdown_MVcm / field:.0f}")
print("success")
```

Output:

```
Electron temperature: 3.0 eV
Ion current density: 1.0 mA/cm2
Gate side: 100 nm; oxide: 5 nm
Oxide relative permittivity: 3.9
Wafer temperature: 350 K
Bohm speed: 2.692e+05 cm/s
Sheath-edge density: 2.32e+10 cm^-3
Debye length at sheath edge: 85 um
Floating potential from sheath edge: -14.04 V
Parallel-plate capacitance C: 69.06 aF
Ion current to gate: 100.0 fA
Ion arrival rate: 6.242e+05 1/s
Voltage step e/C: 2.320 mV
epsilon = e^2/(C k Te): 7.733e-04
Variance k Te/C: 6960 mV^2
RMS voltage, formula: 83.42 mV
RMS voltage, master equation: 83.42 mV
RMS charge number: 35.96
Mean charge-number offset: -0.5000
RMS oxide field: 0.167 MV/cm
Relaxation time, linear: 2.0719 ms
Relaxation time, master equation: 2.0727 ms
Plasma resistance k Te/(e I): 3.00e+13 ohm
RMS voltage if set by wafer temperature: 8.36 mV
Variance ratio at tripled ion current: 1.000000
Floating-potential shift at tripled ion current: 3.296 V
Variance/(k Te/C) at t = tau/2, master equation: 0.6321
Variance/(k Te/C) at t = tau/2, formula: 0.6321
Number variance without electron saturation at epsilon = 10: 0.2501
Linear law there, 1/epsilon: 0.1000
Capacitance where epsilon = 1: 0.0534 aF
Two-group electrons, variance/(k Te/C): 1.1765
Capacitance with fringing, uniform panels: 78.3 aF
Fringing, uniform panels, variance change: -11.8 %
Ion energy at the gate: 15.54 eV
Ion-current slope s of a sphere: 0.193
Ion focusing of a sphere (about twice that of a flush gate), variance change: -16.2 %
Electron yield per ion (rough): 0.1
Electron emission, variance change: 9.1 %
Missing orbits, variance change: 1.11 %
RMS voltage with fringing, focusing of a sphere, emission: 74.9 mV
Tunnel barrier (rough): 3.1 eV; mass ratio (rough): 0.42
Tunnel/plasma conductance at 5 nm: 9.0e-14
Oxide thickness for equal conductances: 2.49 nm
Breakdown field (rough): 10 MV/cm
Breakdown field / RMS field: 60
success
```
